# The Thomas-Fermi three-body energy of three coalescing silicon nuclei: a program that tests the result

```python
"""Three-body electronic energy of three coalesced silicon nuclei.

Result under test, for neutral Thomas-Fermi (TF) systems:
    E(Z) = -c Z^(7/3) hartree,  c = (3/7) B / b,
    E3 = E(3Z) - 3 E(2Z) + 3 E(Z),  about -313 hartree for Z = 14.
B is minus the initial slope of the neutral TF function phi(x), and
b Z^(-1/3) bohr is the TF length, b = (1/2)(3 pi/4)^(2/3).
Nuclear repulsion is pairwise and does not enter E3.
The formula is compared with energies obtained by solving the TF equation on
a physical radial grid and integrating the energy functional.
Internal units are hartree and bohr. Hartree-Fock (HF) atoms, without and with
scalar relativity (spin-free X2C), size what TF theory leaves out.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_bvp, solve_ivp, simpson
from scipy.linalg import eigh
from pyscf import gto, scf

HARTREE_KEV = physical_constants["Hartree energy in eV"][0] / 1000
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
TF_B = 0.5 * (3 * np.pi / 4) ** (2 / 3)
R_MAX = 60.0


def initial_slope():
    """Find B by shooting in t = sqrt(x), where the equation is regular."""
    def rhs(t, y):
        return [2 * t * y[1], 2 * max(y[0], 0.0) ** 1.5]

    def crosses_zero(t, y):
        return y[0]

    def turns_up(t, y):
        return y[1]

    crosses_zero.terminal = True
    turns_up.terminal = True
    low, high = 1.5, 1.7
    for _ in range(34):
        middle = 0.5 * (low + high)
        path = solve_ivp(rhs, (0, 40), [1.0, -middle], method="DOP853",
                         rtol=1e-11, atol=1e-13,
                         events=(crosses_zero, turns_up))
        if path.t_events[0].size:
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def solve_tf(charge, shell_radius=0.0):
    """Solve a neutral TF system around a point or a charged shell.

    The unknown is u(r) = r W(r), with W the electron repulsion potential.
    The variable t = sqrt(r) removes the singularity at the nucleus.
    """
    density_factor = 4 * 2 ** 1.5 / (3 * np.pi)

    def nuclear(t):
        if shell_radius == 0:
            return charge * np.ones_like(t)
        return charge * np.minimum(t ** 2 / shell_radius, 1.0)

    def rhs(t, y):
        g = np.maximum(nuclear(t) - y[0], 0.0)
        return np.vstack((2 * t * y[1], -2 * density_factor * g ** 1.5))

    def boundary(left, right):
        # The neutral TF tail has charge - u proportional to 1/r^3.
        return np.array([left[0],
                         right[1] - 3 * (charge - right[0]) / R_MAX])

    mesh = np.linspace(0, np.sqrt(R_MAX), 500)
    if shell_radius > 0:
        mesh = np.union1d(mesh, np.sqrt(shell_radius) * np.linspace(0, 2, 21))
    length = TF_B * charge ** (-1 / 3)
    stretch = 1 + 0.8 * mesh ** 2 / length
    guess = np.vstack((charge * (1 - stretch ** -2),
                       1.6 * charge / length * stretch ** -3))
    answer = solve_bvp(rhs, boundary, mesh, guess, tol=1e-6, max_nodes=20000)
    assert answer.status == 0, answer.message

    t = np.linspace(0, np.sqrt(R_MAX), 40001)
    u, slope = answer.sol(t)
    v = nuclear(t)
    g = np.maximum(v - u, 0.0)
    weight = 2 * density_factor * g ** 1.5
    kinetic = simpson(weight * 0.6 * g, x=t)
    potential = simpson(weight * (-v + 0.5 * u), x=t)
    exchange_constant = 0.75 * (3 / np.pi) ** (1 / 3)
    exchange = -exchange_constant * simpson(
        32 * np.pi * t * g ** 2 / (3 * np.pi ** 2) ** (4 / 3), x=t)
    return {"E": kinetic + potential, "K": kinetic, "V": potential,
            "X": exchange, "W0": slope[0], "sol": answer.sol}


def three_body(single, pair, triple):
    return triple - 3 * pair + 3 * single


def hartree_fock(symbol, spin, use_d):
    """UHF energies without and with scalar relativity, and 1s basis error."""
    shells = [[0, [0.03 * 2.8 ** k, 1.0]] for k in range(18)]
    shells += [[1, [0.05 * 2.8 ** k, 1.0]] for k in range(12)]
    if use_d:
        shells += [[2, [0.06 * 2.8 ** k, 1.0]] for k in range(9)]
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: shells},
                spin=spin, verbose=0)
    field = scf.UHF(mol)
    field.chkfile = None
    field.level_shift = 0.3
    field.max_cycle = 200
    # Tenths of a hartree matter here, so this threshold is ample.
    field.conv_tol = 1e-5
    field.conv_tol_grad = 0.03
    field.conv_check = False
    plain_core = field.get_hcore()
    energy = field.kernel()
    assert field.converged
    lowest = eigh(plain_core, field.get_ovlp(), eigvals_only=True)[0]
    basis_error = lowest + 0.5 * mol.atom_charge(0) ** 2
    relativistic_core = scf.UHF(mol).sfx2c1e().get_hcore()
    field.get_hcore = lambda *args: relativistic_core
    energy_rel = field.kernel(dm0=field.make_rdm1())
    assert field.converged
    return energy, energy_rel, basis_error


# Formula, with B from shooting.
Z = 14
charges = np.array([Z, 2 * Z, 3 * Z])
B = initial_slope()
c = 3 * B / (7 * TF_B)
formula = -c * charges ** (7 / 3)
bracket = 3 ** (7 / 3) - 3 * 2 ** (7 / 3) + 3
e3 = -c * Z ** (7 / 3) * bracket

# Independent energies from the functional on a physical grid.
atoms = [solve_tf(float(q)) for q in charges]
direct = np.array([atom["E"] for atom in atoms])
e3_direct = three_body(*direct)
assert np.allclose(direct, formula, rtol=2e-5)
assert abs(e3_direct - e3) < 0.2
assert abs(e3_direct + 313) < 1
for atom in atoms:
    assert abs(2 * atom["K"] + atom["V"]) < 1e-4 * atom["K"]

# Derivative of the energy against the electron potential at the nucleus.
step = 0.1
derivative = (solve_tf(Z + step)["E"] - solve_tf(Z - step)["E"]) / (2 * step)
assert abs(derivative + atoms[0]["W0"]) < 1e-3 * atoms[0]["W0"]

# Limits at finite separation, from rotationally averaged nuclear charge.
limits = []
for side_nm in (1e-5, 1e-2):
    side = side_nm / BOHR_NM
    rises = []
    for index, radius in ((1, side / 2), (2, side / np.sqrt(3))):
        q = float(charges[index])
        atom = atoms[index]
        rise = solve_tf(q, radius)["E"] - atom["E"]
        potential_at_radius = atom["sol"](np.sqrt(radius))[0] / radius
        trial_rise = q * (atom["W0"] - potential_at_radius)
        assert 0 < rise < trial_rise
        rises.append(rise)
    repulsion = 3 * Z ** 2 / side * HARTREE_KEV
    limits.append((side_nm, rises[0], rises[1], e3 - 3 * rises[0],
                   e3 + rises[1], repulsion))
assert limits[0][2] < limits[1][2]

# Effects absent from TF theory.
exchange = np.array([atom["X"] for atom in atoms])
exchange_e3 = three_body(*exchange)
assert np.allclose(exchange / exchange[0], (charges / Z) ** (5 / 3), rtol=1e-3)
reference = np.array([hartree_fock("Si", 2, False),
                      hartree_fock("Ni", 2, True),
                      hartree_fock("Mo", 6, True)])
hf, hf_rel, basis_error = reference.T
hf_e3 = three_body(*hf)
hf_rel_e3 = three_body(*hf_rel)
quadratic = (hf - direct - exchange) / charges ** 2
assert np.all(np.abs(basis_error) < 0.5)
assert np.all((quadratic > 0.45) & (quadratic < 0.55))
assert exchange_e3 > 0
assert abs(hf_e3 / e3 - 1) < 0.2
assert abs(hf_rel_e3 / e3 - 1) < 0.25

pair = formula[1] - 2 * formula[0]
total = formula[2] - 3 * formula[0]
print(f"TF length factor b = {TF_B:.6f}")
print(f"TF initial slope B = {B:.6f}")
print(f"Energy coefficient c = {c:.6f} hartree")
print(f"Three-body bracket = {bracket:.6f}")
print(f"Z^(7/3) for Z = {Z}: {Z ** (7 / 3):.3f}")
for q, value, check in zip(charges, formula, direct):
    print(f"Z={q}: TF formula {value:.2f}, grid {check:.2f} hartree")
print(f"One pair contribution = {pair:.2f} hartree")
print(f"Sum of three pair contributions = {3 * pair:.2f} hartree")
print(f"Total electronic interaction = {total:.2f} hartree")
print(f"E3 from formula = {e3:.2f} hartree = {e3 * HARTREE_KEV:.3f} keV")
print(f"E3 from grid energies = {e3_direct:.2f} hartree")
print(f"E3 / sum of pair contributions = {100 * e3 / (3 * pair):.2f} %")
print(f"dE/dZ at Z=14, finite difference = {derivative:.3f} hartree")
print(f"Minus electron potential at nucleus = {-atoms[0]['W0']:.3f} hartree")
for side_nm, rise2, rise3, lower, upper, repulsion in limits:
    print(f"Triangle side = {side_nm:.5f} nm")
    print(f"  largest pair energy rise = {rise2:.1f} hartree")
    print(f"  largest trimer energy rise = {rise3:.1f} hartree")
    print(f"  E3 lies between {lower:.1f} and {upper:.1f} hartree")
    print(f"  total nuclear repulsion = {repulsion:.1f} keV")
print(f"Exchange part of E3 (TF density) = {exchange_e3:+.2f} hartree")
for q, a, r, s, error in zip(charges, hf, hf_rel, quadratic, basis_error):
    print(f"Z={q}: HF {a:.1f}, HF+X2C {r:.1f} hartree")
    print(f"  (HF - TF - exchange)/Z^2 = {s:.3f} hartree")
    print(f"  one-electron 1s basis error = {error:.4f} hartree")
print(f"E3 from HF = {hf_e3:.1f} hartree")
print(f"E3 from HF+X2C = {hf_rel_e3:.1f} hartree")
print(f"Scalar relativistic change of E3 = {hf_rel_e3 - hf_e3:.1f} hartree")
print(f"TF E3 minus HF+X2C E3 = {e3 - hf_rel_e3:.1f} hartree")
print("OK")
```

Output:

```
TF length factor b = 0.885341
TF initial slope B = 1.588071
Energy coefficient c = 0.768745 hartree
Three-body bracket = 0.861194
Z^(7/3) for Z = 14: 472.388
Z=14: TF formula -363.15, grid -363.15 hartree
Z=28: TF formula -1830.14, grid -1830.14 hartree
Z=42: TF formula -4713.72, grid -4713.72 hartree
One pair contribution = -1103.85 hartree
Sum of three pair contributions = -3311.55 hartree
Total electronic interaction = -3624.29 hartree
E3 from formula = -312.74 hartree = -8.510 keV
E3 from grid energies = -312.74 hartree
E3 / sum of pair contributions = 9.44 %
dE/dZ at Z=14, finite difference = -60.525 hartree
Minus electron potential at nucleus = -60.524 hartree
Triangle side = 0.00001 nm
  largest pair energy rise = 32.3 hartree
  largest trimer energy rise = 95.5 hartree
  E3 lies between -409.5 and -217.2 hartree
  total nuclear repulsion = 84669.9 keV
Triangle side = 0.01000 nm
  largest pair energy rise = 865.1 hartree
  largest trimer energy rise = 2462.6 hartree
  E3 lies between -2908.1 and 2149.8 hartree
  total nuclear repulsion = 84.7 keV
Exchange part of E3 (TF density) = +5.10 hartree
Z=14: HF -288.8, HF+X2C -289.5 hartree
  (HF - TF - exchange)/Z^2 = 0.471 hartree
  one-electron 1s basis error = 0.0012 hartree
Z=28: HF -1506.8, HF+X2C -1519.0 hartree
  (HF - TF - exchange)/Z^2 = 0.485 hartree
  one-electron 1s basis error = 0.0050 hartree
Z=42: HF -3975.2, HF+X2C -4045.8 hartree
  (HF - TF - exchange)/Z^2 = 0.482 hartree
  one-electron 1s basis error = 0.0115 hartree
E3 from HF = -321.5 hartree
E3 from HF+X2C = -357.2 hartree
Scalar relativistic change of E3 = -35.7 hartree
TF E3 minus HF+X2C E3 = 44.4 hartree
OK
```
